# Energy conservation and temperature laws for LO-phonon decay in three semiconductors: test program

```python
"""Two-phonon decay of a zone-centre LO phonon: energy test and thermal law.

Result under test: a decay LO -> 1 + 2 needs w1 + w2 = w_LO at allowed
wavevectors, and its rate obeys Gamma(T)/Gamma(0) = 1 + n(w1) + n(w2).
Channels: Klemens LA+LA, Ridley TO+LA, Vallee-Bogani (VB) LO'+TA.
Frequencies are wavenumbers in cm^-1; inputs are rough two-figure values.
LO, TO: zone centre. LOe, TOe, LAe, TAe: end of the unfolded branch, which
is L for zinc-blende GaAs and the folded zone centre for wurtzite nitrides.
top: rough highest acoustic frequency in the whole zone.
x: unfolded wavevector from 0 to 1. Folded pairs have x2 = 1 - x1.
Open and closed refer to energy conservation only, for VB with the branch
shapes assumed here. The cubic coupling is not computed: on the wurtzite axis
the screw symmetry makes it vanish for every folded pair from the A1(LO) mode,
so folded decay needs wavevectors off the axis.
"""
import numpy as np
from scipy.constants import h, c, k
from scipy.optimize import brentq

MATERIALS = {
    "GaAs": dict(LO=290., LOe=240., TO=270., TOe=260.,
                 LAe=210., TAe=62., top=230.),
    "GaN": dict(LO=730., LOe=690., TO=560., TOe=570.,
                LAe=330., TAe=140., top=340.),
    "InN": dict(LO=590., LOe=550., TO=480., TOe=490.,
                LAe=220., TAe=87., top=270.),
}
KELVIN_PER_CM = 100 * h * c / k


def sine_shape(x):
    return np.sin(np.pi * x / 2)


def linear_shape(x):
    return x


def pair(m, channel, folded, x, shape=sine_shape):
    """Frequencies of the two products at unfolded wavevector x."""
    u = shape(x)
    v = shape(1 - x) if folded else u
    if channel == "Klemens":
        return m["LAe"] * u, m["LAe"] * v
    if channel == "Ridley":
        return m["TO"] + (m["TOe"] - m["TO"]) * u**2, m["LAe"] * v
    return m["LO"] + (m["LOe"] - m["LO"]) * u**2, m["TAe"] * v


def find_pairs(m, channel, folded, shape=sine_shape):
    """Search for energy-conserving pairs, excluding the trivial x = 0."""
    def mismatch(x):
        return sum(pair(m, channel, folded, x, shape)) - m["LO"]
    grid = np.linspace(0.001, 1, 2001)
    f = mismatch(grid)
    return [pair(m, channel, folded,
                 brentq(mismatch, grid[i], grid[i + 1]), shape)
            for i in np.where(f[:-1] * f[1:] < 0)[0]]


def closed_acoustic(m, channel, folded):
    """Acoustic product frequency from the solved condition, or None."""
    gap, bend = m["LO"] - m["TO"], m["TOe"] - m["TO"]
    drop, la, ta = m["LO"] - m["LOe"], m["LAe"], m["TAe"]
    if channel == "Klemens":
        amplitude, edge = m["LO"] / (2 * la), la
    elif channel == "Ridley" and not folded:
        amplitude = 2 * gap / (la + np.sqrt(la**2 + 4 * bend * gap))
        edge = la
    elif channel == "Ridley":
        rest = gap - bend
        amplitude = 2 * rest / (la + np.sqrt(la**2 - 4 * bend * rest))
        edge = la
    elif not folded:
        amplitude, edge = ta / drop, ta
    else:
        amplitude = (-ta + np.sqrt(ta**2 + 4 * drop**2)) / (2 * drop)
        edge = ta
    return edge * amplitude if 0 < amplitude < 1 else None


def occupation(w, temperature):
    return 1 / np.expm1(KELVIN_PER_CM * w / temperature)


def thermal_ratio(w1, w2, temperature):
    return 1 + occupation(w1, temperature) + occupation(w2, temperature)


# Momentum rule from an explicit sum over layers: uniform and two-layer cells
layers = np.arange(24)
totals = 2 * np.arange(24) / 24
phases = np.exp(1j * np.pi * np.outer(totals, layers))
uniform = np.abs(phases @ np.ones(24)) / 24
alternating = np.abs(phases @ (1 + 0.2 * (-1.0)**layers)) / 24
assert np.allclose(totals[uniform > 1e-9], [0])
assert np.allclose(totals[alternating > 1e-9], [0, 1])

# Energy conservation: numerical search against solved conditions
found = {}
for name, m in MATERIALS.items():
    cases = [(ch, False) for ch in ("Klemens", "Ridley", "VB")]
    if name != "GaAs":
        cases += [("Ridley", True), ("VB", True)]
        assert not find_pairs(m, "Klemens", True)
    for channel, folded in cases:
        roots = find_pairs(m, channel, folded)
        solved = closed_acoustic(m, channel, folded)
        other = find_pairs(m, channel, folded, linear_shape)
        assert len(roots) == len(other) == (solved is not None)
        if roots:
            assert abs(roots[0][1] - solved) < 1e-6
            found[name, channel, folded] = (roots[0], other[0])
assert ("GaAs", "Klemens", False) in found
assert all((name, "Ridley", False) in found for name in MATERIALS)
for name in ("GaN", "InN"):
    m = MATERIALS[name]
    assert 2 * m["top"] < m["LO"]
    assert all(p[1] < m["LO"] - m["LOe"] for p in found[name, "VB", True])

# Common fractional error that just opens the narrowly missed GaAs VB channel
gaas = MATERIALS["GaAs"]
edge_sum = gaas["LOe"] + gaas["TAe"]
gaas_error = (edge_sum - gaas["LO"]) / (edge_sum + gaas["LO"])
for factor, opens in ((0.98, False), (1.02, True)):
    p = factor * gaas_error
    shifted = dict(gaas, LO=gaas["LO"] * (1 + p),
                   LOe=gaas["LOe"] * (1 - p), TAe=gaas["TAe"] * (1 - p))
    assert bool(find_pairs(shifted, "VB", False)) == opens

# Thermal factor from Fock-state matrix elements
vb_edge = (gaas["LO"] - gaas["TAe"], gaas["TAe"])
lower = np.diag(np.sqrt(np.arange(1, 200)), 1)
emission, absorption = 1.0, 1.0
for w in vb_edge:
    weights = np.exp(-KELVIN_PER_CM * w / 300 * np.arange(200))
    weights /= weights.sum()
    emission *= np.sum(np.abs(lower.T)**2 @ weights)
    absorption *= np.sum(np.abs(lower)**2 @ weights)
n0 = occupation(gaas["LO"], 300)
for quanta in (0, 1, 5):
    loss = np.sum(np.abs(lower[:, quanta])**2) * emission
    gain = np.sum(np.abs(lower.T[:, quanta])**2) * absorption
    expected = (quanta - n0) * thermal_ratio(*vb_edge, 300)
    assert abs(loss - gain - expected) < 1e-9

# Golden-rule decay from diagonalization; finite bandwidth gives percent errors
size, bandwidth, golden_rate = 1001, 40.0, 0.5
levels = np.linspace(-bandwidth / 2, bandwidth / 2, size)
coupling = np.sqrt(golden_rate * (levels[1] - levels[0]) / (2 * np.pi))
hamiltonian = np.diag(np.r_[0.0, levels])
hamiltonian[0, 1:] = hamiltonian[1:, 0] = coupling
energies, vectors = np.linalg.eigh(hamiltonian)
survival = [abs(np.sum(vectors[0]**2 * np.exp(-1j * energies * t)))**2
            for t in (2.0, 6.0)]
measured_rate = np.log(survival[0] / survival[1]) / 4
assert abs(measured_rate / golden_rate - 1) < 0.03

# Low- and high-temperature limits for all energy-conserving pairs
for (name, channel, folded), (products, _) in found.items():
    w1, w2 = products
    small = min(w1, w2)
    cold = KELVIN_PER_CM * small / 8
    excess = occupation(w1, cold) + occupation(w2, cold)
    multiplicity = 2 if channel == "Klemens" else 1
    assert abs(excess / (multiplicity * np.exp(-8)) - 1) < 2e-3
    hot = 5000.0
    classical = hot * (w1 + w2) / (KELVIN_PER_CM * w1 * w2)
    assert abs(thermal_ratio(w1, w2, hot) / classical - 1) < 3e-3

print("Rough inputs, cm^-1")
print("       LO  LOe   TO  TOe  LAe  TAe  top")
for name, m in MATERIALS.items():
    print(f"{name:4s}" + "".join(f"{value:5.0f}" for value in m.values()))
print("Sums to compare with LO, cm^-1")
for name, m in MATERIALS.items():
    print(f"{name}: 2*top = {2*m['top']:.0f}, "
          f"LOe+TAe = {m['LOe']+m['TAe']:.0f}, "
          f"TOe+LAe = {m['TOe']+m['LAe']:.0f}")
print("Common input error that reverses a verdict, percent")
print(f"GaAs VB closed at L: {100*gaas_error:.1f}")
for name in ("GaN", "InN"):
    m = MATERIALS[name]
    error = (m["LO"] - 2 * m["top"]) / (m["LO"] + 2 * m["top"])
    print(f"{name} Klemens closed: {100*error:.1f}")
    error = (m["LO"] - m["LOe"]) / (m["LO"] + m["LOe"])
    print(f"{name} folded VB open: {100*error:.1f}")
print("Energy-conserving pairs: w1, w2 in cm^-1; Gamma(T)/Gamma(0)")
print("material channel pairing     w1     w2   77K  300K  600K")


def show(name, channel, pairing, products):
    ratios = [thermal_ratio(*products, t) for t in (77, 300, 600)]
    print(f"{name:4s} {channel:7s} {pairing:8s}"
          f" {products[0]:6.1f} {products[1]:6.1f}"
          + "".join(f" {ratio:5.2f}" for ratio in ratios))


for (name, channel, folded), (products, _) in found.items():
    show(name, channel, "folded" if folded else "direct", products)
print("GaAs VB at L, only if input errors open it:")
show("GaAs", "VB", "edge", vb_edge)
print("Folded VB with linear acoustic interpolation:")
for name in ("GaN", "InN"):
    show(name, "VB", "folded", found[name, "VB", True][1])
print("High-T slope of Gamma(T)/Gamma(0), 1/K")
for (name, channel, folded), (products, _) in found.items():
    slope = sum(products) / (KELVIN_PER_CM * np.prod(products))
    print(f"{name} {channel} {'folded' if folded else 'direct'}: {slope:.5f}")
print(f"hc/k = {KELVIN_PER_CM:.4f} K cm")
print(f"Numerical decay rate / golden rule = {measured_rate/golden_rate:.3f}")
print("done: every assertion held")
```

It prints:

```
Rough inputs, cm^-1
       LO  LOe   TO  TOe  LAe  TAe  top
GaAs  290  240  270  260  210   62  230
GaN   730  690  560  570  330  140  340
InN   590  550  480  490  220   87  270
Sums to compare with LO, cm^-1
GaAs: 2*top = 460, LOe+TAe = 302, TOe+LAe = 470
GaN: 2*top = 680, LOe+TAe = 830, TOe+LAe = 900
InN: 2*top = 540, LOe+TAe = 637, TOe+LAe = 710
Common input error that reverses a verdict, percent
GaAs VB closed at L: 2.0
GaN Klemens closed: 3.5
GaN folded VB open: 2.8
InN Klemens closed: 4.4
InN folded VB open: 3.5
Energy-conserving pairs: w1, w2 in cm^-1; Gamma(T)/Gamma(0)
material channel pairing     w1     w2   77K  300K  600K
GaAs Klemens direct    145.0  145.0  1.14  2.99  5.81
GaAs Ridley  direct    269.9   20.1  3.20 11.26 22.36
GaN  Ridley  direct    562.6  167.4  1.05  1.88  3.37
GaN  Ridley  folded    567.6  162.4  1.05  1.92  3.44
GaN  VB      folded    692.8   37.2  2.00  6.16 11.96
InN  Ridley  direct    482.4  107.6  1.15  2.59  4.86
InN  Ridley  folded    487.8  102.2  1.17  2.69  5.05
InN  VB      folded    556.1   33.9  2.13  6.74 13.16
GaAs VB at L, only if input errors open it:
GaAs VB      edge      228.0   62.0  1.47  4.39  8.61
Folded VB with linear acoustic interpolation:
GaN  VB      folded    703.6   26.4  2.57  8.46 16.55
InN  VB      folded    567.8   22.2  2.95  9.97 19.64
High-T slope of Gamma(T)/Gamma(0), 1/K
GaAs Klemens direct: 0.00959
GaAs Ridley direct: 0.03717
GaN Ridley direct: 0.00539
GaN Ridley folded: 0.00550
GaN VB folded: 0.01970
InN Ridley direct: 0.00790
InN Ridley folded: 0.00823
InN VB folded: 0.02174
hc/k = 1.4388 K cm
Numerical decay rate / golden rule = 1.008
done: every assertion held
```
